# Choosing the number of wall rings for molecular flow through a tube: a program that tests the result

```python
"""
Free-molecular transmission of a cylindrical tube with diffuse walls.
Result under test: W = 0.514 when length equals diameter, from
    h(x) = s(x) + integral_0^L K(|x-x'|) h(x') dx'
    W    = F(L) + (2/R) integral_0^L h(x) s(L-x) dx
R, L : tube radius and length (m);  x : distance from the inlet (m)
h    : wall collision rate per area divided by the inlet flux J0
F(x) : chance that a cosine emitter disc of radius R hits an equal disc at x
s(x) : chance that a molecule leaving the wall hits a disc at distance x
K(x) : chance per length of flying from wall to wall over axial distance x
The ring method takes h constant on each of N equal rings and uses only F.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import toeplitz


def disc_to_disc(x, radius):
    return (np.sqrt(x**2 + 4*radius**2) - x)**2 / (4*radius**2)


def wall_to_disc(x, radius):
    root = np.sqrt(x**2 + 4*radius**2)
    return (x**2 + 2*radius**2) / (2*radius*root) - x / (2*radius)


def wall_to_wall(x, radius):
    cube = (x**2 + 4*radius**2)**1.5
    return (1 - x*(x**2 + 6*radius**2)/cube) / (2*radius)


def ring_method(length, radius, rings, loss=0.0):
    """Return W, ring collision rates, ring sources and exchange matrix."""
    width = length / rings
    F = disc_to_disc(np.arange(rings + 1)*width, radius)
    drop = F[:-1] - F[1:]
    source = radius/(2*width) * drop
    exchange = np.empty(rings)
    exchange[0] = 1 - radius/width*(1 - F[1])
    exchange[1:] = radius/(2*width) * (F[:-2] - 2*F[1:-1] + F[2:])
    matrix = toeplitz(exchange)
    rate = np.linalg.solve(np.eye(rings) - (1 - loss)*matrix, source)
    W = F[-1] + (1 - loss)*(rate @ drop[::-1])
    return W, rate, source, matrix


def gauss_method(length, radius, nodes):
    """Point collocation at Gauss nodes, kernel kink subtracted."""
    t, w = np.polynomial.legendre.leggauss(nodes)
    x, w = length*(t + 1)/2, w*length/2
    weighted = wall_to_wall(np.abs(x[:, None] - x[None, :]), radius) * w
    np.fill_diagonal(weighted, 0.0)
    near = wall_to_disc(x, radius)
    far = wall_to_disc(length - x, radius)
    system = np.diag(near + far + weighted.sum(axis=1)) - weighted
    h = np.linalg.solve(system, near)
    W = disc_to_disc(length, radius) + 2/radius*np.sum(w*h*far)
    return W, x, w, h


def trace_molecules(count, length, specular, zones, rng):
    """Random flights; all lengths in units of the tube radius."""
    px, py, z = np.sqrt(rng.random(count)), np.zeros(count), np.zeros(count)
    u, angle = rng.random(count), 2*np.pi*rng.random(count)
    dz = np.sqrt(1 - u)
    dx, dy = np.sqrt(u)*np.cos(angle), np.sqrt(u)*np.sin(angle)
    # a zero transverse speed would never reach the wall
    dx = np.where(u == 0, 1e-12, dx)
    passed_after_hits, zone_hits, path = [], np.zeros(zones), 0.0
    while px.size:
        a = dx**2 + dy**2
        b = px*dx + py*dy
        c = np.minimum(px**2 + py**2 - 1, 0)
        flight = (-b + np.sqrt(b**2 - a*c)) / a
        z_new = z + dz*flight
        out, back = z_new >= length, z_new <= 0
        stay = ~(out | back)
        path += flight[stay].sum() + ((length - z[out])/dz[out]).sum()
        path += (-z[back]/dz[back]).sum()
        passed_after_hits.append(out.sum())
        px, py = (px + dx*flight)[stay], (py + dy*flight)[stay]
        norm = np.hypot(px, py)
        px, py, z = px/norm, py/norm, z_new[stay]
        zone_hits += np.histogram(z, bins=zones, range=(0, length))[0]
        old_x, old_y, old_z = dx[stay], dy[stay], dz[stay]
        u, angle = rng.random(px.size), 2*np.pi*rng.random(px.size)
        inward, side = np.sqrt(1 - u), np.sqrt(u)*np.cos(angle)
        dx, dy = -inward*px - side*py, -inward*py + side*px
        dz = np.sqrt(u)*np.sin(angle)
        if specular > 0:
            mirror = rng.random(px.size) < specular
            normal = old_x*px + old_y*py
            dx = np.where(mirror, old_x - 2*normal*px, dx)
            dy = np.where(mirror, old_y - 2*normal*py, dy)
            dz = np.where(mirror, old_z, dz)
    return np.array(passed_after_hits)/count, zone_hits/count, path/count


# ---- inputs of the example (rough typical effusion-cell conditions) ----
diameter = 5e-3
length = diameter
R = diameter/2
temperature = 1100.0
pressure_torr = 1e-4
atomic_weight = 69.723
atom_diameter = 0.4e-9        # rough collision diameter
melt_diameter = 25e-3
evaporation_energy_eV = 2.7   # rough
wall_loss = 0.01
mirror_fraction = 0.05

# ---- geometry from the cosine law by direct quadrature ----
gt, gw = np.polynomial.legendre.leggauss(40)
g, gw = (gt + 1)/2, gw/2
phi = 2*np.pi*(np.arange(200) + 0.5)/200
for x in (1.0, 2.0):
    r2 = (x**2 + g[:, None, None]**2 + g[None, :, None]**2
          - 2*g[:, None, None]*g[None, :, None]*np.cos(phi))
    inner = (x**2/(np.pi*r2**2)).mean(axis=2)*2*np.pi
    direct = 2*np.einsum('i,j,ij->', gw*g, gw*g, inner)
    assert abs(direct - disc_to_disc(x*R, R)) < 1e-8
for x in (0.4, 1.0, 2.0):
    direct = dblquad(lambda p, q: 2*q*x*(1 - q*np.cos(p))
                     / (np.pi*(x*x + 1 + q*q - 2*q*np.cos(p))**2),
                     0, 1, 0, np.pi)[0]
    assert abs(direct - wall_to_disc(x*R, R)) < 1e-6
    direct = quad(lambda p: 2*(1 - np.cos(p))**2
                  / (np.pi*(x*x + 2 - 2*np.cos(p))**2), 0, np.pi)[0]
    assert abs(direct - R*wall_to_wall(x*R, R)) < 1e-8

# ring-to-ring factors for two rings of width R, from the cosine law
W2, h2, s2, P2 = ring_method(length, R, 2)
phi = 2*np.pi*(np.arange(1000) + 0.5)/1000
one_minus = 1 - np.cos(phi)
for shift, factor in ((0.0, P2[0, 0]), (1.0, P2[0, 1])):
    gap = g[None, :] + shift - g[:, None]
    direct = 0.0
    for i in range(g.size):
        r2 = gap[i][:, None]**2 + 2*one_minus
        kernel = 2*(one_minus**2/r2**2).mean(axis=1)
        direct += gw[i]*np.sum(gw*kernel)
    # the kernel has a kink at zero gap, which limits the quadrature
    assert abs(direct - factor) < 1e-3

# ---- ring method against the Gauss-node solution ----
W, x_nodes, w_nodes, h_nodes = gauss_method(length, R, 300)
ring_counts = [1, 2, 4, 8, 16, 32, 64, 128, 256]
ring_W = {n: ring_method(length, R, n)[0] for n in ring_counts}
extrapolated = (4*ring_W[256] - ring_W[128])/3
assert abs(extrapolated - W) < 1e-6
assert round(W, 3) == 0.514
for ratio in (0.5, 10.0):
    fine = ring_method(ratio*R, R, 256)[0]
    coarse = ring_method(ratio*R, R, 128)[0]
    other = gauss_method(ratio*R, R, 300)[0]
    assert abs((4*fine - coarse)/3 - other) < 3e-6

# upper bounds that fall on subdivision; positive operator
values = [ring_W[n] for n in ring_counts]
assert all(a > b for a, b in zip(values, values[1:])) and values[-1] > W
lowest = np.linalg.eigvalsh(np.eye(64) - ring_method(length, R, 64)[3])[0]
assert lowest > 0
assert abs(ring_W[1] - (1 + disc_to_disc(length, R))/2) < 1e-12

# size of the leading error from the slope of h
fit = np.polynomial.Legendre.fit(x_nodes, h_nodes, 12)
slope_integral = np.sum(w_nodes*fit.deriv()(x_nodes)**2)
predicted_error = (length/32)**2/(6*R)*slope_integral
actual_error = ring_W[32] - W
assert abs(actual_error/predicted_error - 1) < 0.03
rich_16 = (4*ring_W[16] - ring_W[8])/3
assert abs(rich_16 - W) < 1e-4
rounds = [round(ring_method(length, R, n)[0], 3) == 0.514
          for n in range(1, 61)]
first_good = rounds.index(True) + 1
assert all(rounds[first_good - 1:])

# ---- random molecules ----
rng = np.random.default_rng(12345)
count = 2_000_000
passed, hits, path = trace_molecules(count, length/R, 0.0, 4, rng)
W_random = passed.sum()
sigma = np.sqrt(W*(1 - W)/count)
assert abs(W_random - W) < 4*sigma
zone_rate = ring_method(length, R, 256)[1].reshape(4, 64).mean(axis=1)
zone_random = hits/(2*(length/R)/4)
assert np.max(np.abs(zone_rate - zone_random)) < 0.004
assert abs(hits.sum() - length/R) < 0.01
assert abs(path*R/(2*length) - 1) < 0.01
hit_number = np.arange(passed.size)
W_half = ring_method(length, R, 256, 0.5)[0]
assert abs(np.sum(passed*0.5**hit_number) - W_half) < 0.0016
W_loss = ring_method(length, R, 256, wall_loss)[0]
mirror_passed = trace_molecules(count, length/R, mirror_fraction, 4, rng)[0]
mirror_change = mirror_passed.sum() - W
assert mirror_change > 4*sigma

# ---- gallium effusion cell ----
pressure = pressure_torr*const.torr
mass = atomic_weight*const.atomic_mass
kT = const.k*temperature
J0 = pressure/np.sqrt(2*np.pi*mass*kT)
speed = np.sqrt(8*kT/(np.pi*mass))
# inlet flux again, from the Maxwell distribution of the axial velocity
thermal = np.sqrt(kT/mass)
flux_direct = pressure/kT*thermal*quad(
    lambda v: v*np.exp(-v*v/2)/np.sqrt(2*np.pi), 0, 12)[0]
assert abs(flux_direct/J0 - 1) < 1e-8
area = np.pi*R**2
entering = J0*area
leaving = W*entering
mean_free_path = kT/(np.sqrt(2)*np.pi*atom_diameter**2*pressure)
collisions = 2*length/mean_free_path
assert collisions < 0.05
area_ratio = (diameter/melt_diameter)**2
pressure_drop = 1 - 1/(1 + W*area_ratio)
per_kelvin = evaporation_energy_eV*const.e/(const.k*temperature**2)

print(f"tube length = diameter: {length*1e3:.1f} mm")
print(f"F at x = R: {disc_to_disc(R, R):.6f}")
print(f"F at x = 2R: {disc_to_disc(2*R, R):.6f}")
print(f"N=2 sources s1, s2: {s2[0]:.6f}, {s2[1]:.6f}")
print(f"N=2 exchange P0, P1: {P2[0, 0]:.6f}, {P2[0, 1]:.6f}")
print(f"N=2 rates h1, h2: {h2[0]:.6f}, {h2[1]:.6f}")
for n in ring_counts:
    print(f"W_N, N={n}: {ring_W[n]:.6f}")
print(f"smallest N rounding to 0.514: {first_good}")
print(f"W extrapolated from N=8,16: {rich_16:.6f}")
print(f"W extrapolated from N=128,256: {extrapolated:.6f}")
print(f"W from 300 Gauss nodes: {W:.6f}")
print(f"R * integral of h'^2: {R*slope_integral:.5f}")
print(f"N=32 error, actual: {actual_error:.3e}")
print(f"N=32 error, predicted: {predicted_error:.3e}")
print(f"lowest eigenvalue of 1-P, N=64: {lowest:.4f}")
print(f"random molecules traced: {count}")
print(f"W random: {W_random:.5f} +- {sigma:.5f}")
for k in range(4):
    print(f"h in quarter {k+1}, rings / random: "
          f"{zone_rate[k]:.4f} / {zone_random[k]:.4f}")
print(f"h at first and last Gauss node: "
      f"{h_nodes[0]:.4f}, {h_nodes[-1]:.4f}")
print(f"mean wall hits per molecule, random: {hits.sum():.4f}")
print(f"mean path / L, random: {path*R/length:.4f}")
print(f"direct passage without wall hit: {disc_to_disc(length, R):.4f}")
print(f"Ga temperature: {temperature:.0f} K")
print(f"Ga pressure (rough): {pressure_torr:.1e} Torr")
print(f"Ga pressure in SI: {pressure:.5f} Pa")
print(f"Ga atomic weight: {atomic_weight:.3f} u")
print(f"Ga mean speed: {speed:.1f} m/s")
print(f"inlet flux J0: {J0:.4e} 1/(m2 s)")
print(f"wall rate, first quarter: {J0*zone_rate[0]:.3e} 1/(m2 s)")
print(f"wall rate, last quarter: {J0*zone_rate[3]:.3e} 1/(m2 s)")
print(f"atoms entering: {entering:.4e} 1/s")
print(f"atoms leaving: {leaving:.4e} 1/s")
print(f"mass leaving: {leaving*mass*1e6*3600:.4f} mg/h")
print(f"collision diameter (rough): {atom_diameter*1e9:.1f} nm")
print(f"mean free path: {mean_free_path:.3f} m")
print(f"Knudsen number, path/diameter: {mean_free_path/diameter:.0f}")
print(f"gas collisions per atom, 2L/path: {collisions:.5f}")
print(f"W with {100*wall_loss:.0f}% loss per wall hit: {W_loss:.5f}")
print(f"W change, {100*mirror_fraction:.0f}% mirror reflection: "
      f"{mirror_change:+.4f} +- {sigma:.4f}")
print(f"melt diameter: {melt_diameter*1e3:.0f} mm")
print(f"pressure drop if flux on melt = flux at inlet: {100*pressure_drop:.2f} %")
print(f"evaporation energy (rough): {evaporation_energy_eV:.1f} eV")
print(f"vapour pressure change: {100*per_kelvin:.1f} % per K")
print("every check passed")
```

Printed output:

```
tube length = diameter: 5.0 mm
F at x = R: 0.381966
F at x = 2R: 0.171573
N=2 sources s1, s2: 0.309017, 0.105197
N=2 exchange P0, P1: 0.381966, 0.203820
N=2 rates h1, h2: 0.624000, 0.376000
W_N, N=1: 0.585786
W_N, N=2: 0.535239
W_N, N=4: 0.519692
W_N, N=8: 0.515609
W_N, N=16: 0.514576
W_N, N=32: 0.514317
W_N, N=64: 0.514252
W_N, N=128: 0.514236
W_N, N=256: 0.514232
smallest N rounding to 0.514: 19
W extrapolated from N=8,16: 0.514232
W extrapolated from N=128,256: 0.514231
W from 300 Gauss nodes: 0.514231
R * integral of h'^2: 0.13276
N=32 error, actual: 8.642e-05
N=32 error, predicted: 8.643e-05
lowest eigenvalue of 1-P, N=64: 0.4060
random molecules traced: 2000000
W random: 0.51394 +- 0.00035
h in quarter 1, rings / random: 0.6943 / 0.6950
h in quarter 2, rings / random: 0.5651 / 0.5667
h in quarter 3, rings / random: 0.4349 / 0.4349
h in quarter 4, rings / random: 0.3057 / 0.3050
h at first and last Gauss node: 0.7576, 0.2424
mean wall hits per molecule, random: 2.0017
mean path / L, random: 2.0017
direct passage without wall hit: 0.1716
Ga temperature: 1100 K
Ga pressure (rough): 1.0e-04 Torr
Ga pressure in SI: 0.01333 Pa
Ga atomic weight: 69.723 u
Ga mean speed: 578.0 m/s
inlet flux J0: 1.2684e+20 1/(m2 s)
wall rate, first quarter: 8.807e+19 1/(m2 s)
wall rate, last quarter: 3.877e+19 1/(m2 s)
atoms entering: 2.4905e+15 1/s
atoms leaving: 1.2807e+15 1/s
mass leaving: 0.5338 mg/h
collision diameter (rough): 0.4 nm
mean free path: 1.602 m
Knudsen number, path/diameter: 320
gas collisions per atom, 2L/path: 0.00624
W with 1% loss per wall hit: 0.50527
W change, 5% mirror reflection: +0.0160 +- 0.0004
melt diameter: 25 mm
pressure drop if flux on melt = flux at inlet: 2.02 %
evaporation energy (rough): 2.7 eV
vapour pressure change: 2.6 % per K
every check passed
```
